**Rayleigh hysteresis: permittivity and loss from a population of pinned wall segments**

For a film that obeys the Rayleigh law, the amplitude permittivity is `eps_i + alpha*E0` and the loss per cycle and volume is `(4/3)*eps0*alpha*E0^3`. Here `E0` is the peak field, `eps_i` the initial relative permittivity, `alpha` the Rayleigh coefficient and `eps0` the vacuum permittivity. The program cycles 200,000 two-state segments with evenly spread thresholds and asserts that the initial curve, both branches, the permittivity, the loss and the first and third harmonics agree with the formulas. The loss is obtained both from the loop integral and from a count of the segments that switch. Further assertions cover a threshold density that grows with half-width, a thermal threshold shift, the tail of the main switching population, ohmic leakage and a series oxide driven by voltage. At 0.3 MV/cm the simulated permittivity is 33.000 and the simulated loss 0.03187 J/cm3, against 33.000 and 0.03188 J/cm3 from the formulas. The output also shows that, at this field and without the thermal shift, the neglected switching tail adds 3.2 % or 39.9 % to the loss, depending on the assumed threshold spread. An ideal 0.7 nm series oxide that blocks all current, separated from the film by a floating metal without net charge, reduces the film loss to 0.257 of its value at the same peak voltage. This factor does not carry over to a real SiO2 layer of that thickness at 1 kHz: direct tunnelling would far exceed the displacement current, and the film would take nearly the full voltage.

## Program and output

```python
# Result under test: for pinned domain walls obeying the Rayleigh law,
#   D(E) = eps0*[(eps_i + alpha*E0)*E +/- (alpha/2)*(E0^2 - E^2)],
# the amplitude permittivity is eps_i + alpha*E0 and the energy loss per cycle
# and volume is (4/3)*eps0*alpha*E0^3.
# E0: peak field; eps_i: initial relative permittivity; alpha: Rayleigh
# coefficient; plus sign: falling field, minus sign: rising field.
# The independent road is an explicit population of two-state wall segments,
# each with an upward threshold u+h and a downward threshold u-h.
# Units: field MV/cm, charge uC/cm2, energy density J/cm3 (= uC/cm2 * MV/cm).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import erf

eps0 = const.epsilon_0 * 1e10          # uC/cm2 per MV/cm
eps_i, alpha = 30.0, 10.0              # -, cm/MV
E0, thickness, freq = 0.3, 10.0, 1e3   # MV/cm, nm, Hz


def rayleigh_loss(amp):
    return 4 / 3 * eps0 * alpha * amp**3


def branch(E, amp, sign):
    """Hysteretic and amplitude-dependent part of D, without eps_i."""
    return eps0 * alpha * (amp * E + sign * 0.5 * (amp**2 - E**2))


# ---- population of wall segments, evenly spread in half-width h and bias u
count, span = 200000, 0.45
g = 1.32471795724474602596             # root of g^3 = g + 1, even point filling
index = np.arange(1, count + 1)
h = span * ((0.5 + index / g) % 1.0)
u = span * (2 * ((0.5 + index / g**2) % 1.0) - 1)
cell = span * 2 * span / count
half_jump = eps0 * alpha * cell        # charge of one segment in state +1
ones = np.ones(count)


def apply_field(state, E, up, down):
    state[up <= E] = 1.0
    state[down >= E] = -1.0


def cycle(amp, half_width=h, weight=ones, points=360):
    """Drive amp*sin(theta) over one steady cycle of the population."""
    up, down = u + half_width, u - half_width
    theta = -np.pi / 2 + 2 * np.pi * np.arange(points + 1) / points
    E = amp * np.sin(theta)
    state = -np.ones(count)
    apply_field(state, amp, up, down)
    apply_field(state, -amp, up, down)
    bottom = state.copy()
    D = np.empty(points + 1)
    for k, field in enumerate(E):
        apply_field(state, field, up, down)
        D[k] = half_jump * np.dot(weight, state)
        if k == points // 2:
            top = state.copy()
    D -= 0.5 * (D[0] + D[points // 2])
    loss = np.sum(0.5 * (E[1:] + E[:-1]) * np.diff(D))
    moved = top != bottom
    heat = np.sum(2 * half_jump * weight[moved] * 2 * half_width[moved])
    return theta, E, D, loss, heat


# ---- depolarized start, initial curve, then the falling branch
state = -np.ones(count)
for k, amp in enumerate(np.linspace(2 * span, 0, 901)):
    apply_field(state, amp if k % 2 == 0 else -amp, u + h, u - h)
residual = half_jump * state.sum()
tip = eps0 * alpha * E0**2
initial_error = falling_error = 0.0
for E in np.linspace(0, E0, 61):
    apply_field(state, E, u + h, u - h)
    D = half_jump * state.sum() - residual
    initial_error = max(initial_error, abs(D - eps0 * alpha * E**2) / tip)
for E in np.linspace(E0, -E0, 121):
    apply_field(state, E, u + h, u - h)
    D = half_jump * state.sum() - residual
    falling_error = max(falling_error, abs(D - branch(E, E0, +1)) / tip)
# tolerance: finite number of segments and finite depolarizing steps
assert initial_error < 0.015 and falling_error < 0.015

# ---- permittivity and loss at three amplitudes
rows = []
for amp in (0.15, 0.225, E0):
    theta, E, D, loss, heat = cycle(amp)
    permittivity = eps_i + (D.max() - D.min()) / (2 * amp * eps0)
    assert abs(permittivity - eps_i - alpha * amp) < 0.01 * alpha * amp
    assert abs(loss / rayleigh_loss(amp) - 1) < 0.01
    assert abs(heat / rayleigh_loss(amp) - 1) < 0.01
    rows.append((amp, permittivity, loss, heat))
uniform_loss = loss
rising = np.arange(len(E)) <= len(E) // 2
rising_error = np.max(np.abs(D - branch(E, E0, -1))[rising]) / tip
assert rising_error < 0.01

# ---- harmonics of the simulated loop at the largest amplitude
t, d = theta[:-1], D[:-1]
eps_real = eps_i + 2 * np.mean(d * np.sin(t)) / (eps0 * E0)
eps_imag = -2 * np.mean(d * np.cos(t)) / (eps0 * E0)
third = 2 * np.mean(d * np.cos(3 * t))
eps_imag_formula = 4 * alpha * E0 / (3 * np.pi)
third_formula = -4 * eps0 * alpha * E0**2 / (15 * np.pi)
assert abs(eps_real - eps_i - alpha * E0) < 0.01 * alpha * E0
assert abs(eps_imag / eps_imag_formula - 1) < 0.01
assert abs(third / third_formula - 1) < 0.03
assert abs(np.pi * eps0 * eps_imag * E0**2 / rayleigh_loss(E0) - 1) < 0.01

# ---- density of thresholds that grows as 1 + h/h1
h1 = 1.0
growth_ratio = cycle(E0, weight=1 + h / h1)[3] / uniform_loss
growth_formula = 1 + E0 / (2 * h1)
assert abs(growth_ratio - growth_formula) < 0.01

# ---- thermal activation, estimated by lowering every half-width by delta
temperature, attempt, edge, P_s = 300.0, 1e12, 5.0, 20.0   # K, Hz, nm, uC/cm2
moment = 2 * P_s * 1e-2 * (edge * 1e-9)**3                 # C m
delta = const.k * temperature * np.log(attempt / freq) / moment * 1e-8
_, _, D_hot, loss_hot, _ = cycle(E0, half_width=np.maximum(h - delta, 0))
extra_hot = (D_hot.max() - D_hot.min()) / (2 * E0 * eps0) - alpha * E0
assert abs(loss_hot / rayleigh_loss(E0) - 1) < 0.015
assert abs(extra_hot - 2 * alpha * delta) < 0.04

# ---- tail of the main switching population (Gaussian in h and in u)
P_r, E_c, bias_width = 15.0, 1.0, 0.1                      # uC/cm2, MV/cm


def gauss(x, width):
    return np.exp(-0.5 * (x / width)**2) / (width * np.sqrt(2 * np.pi))


def tail_loss(amp, width):
    def integrand(x):
        reach = erf((amp - x) / (np.sqrt(2) * bias_width))
        return 2 * x * gauss(x - E_c, width) * reach
    return 2 * P_r * quad(integrand, 0, amp)[0]


tail_weight = (2 * P_r * gauss(h - E_c, 0.25) * gauss(u, bias_width)
               / (2 * eps0 * alpha))
tail_simulated = cycle(E0, weight=tail_weight)[3]
assert abs(tail_simulated / tail_loss(E0, 0.25) - 1) < 0.03
E_equal = brentq(lambda a: tail_loss(a, 0.2) / rayleigh_loss(a) - 1, 0.2, 0.9)

# ---- ohmic leakage with peak current density J0
J0 = 1e-7                                                   # A/cm2
leak_loss = E0 * 1e6 * J0 / (2 * freq)
leak_numeric = quad(lambda s: E0 * 1e6 * J0 * np.sin(2 * np.pi * freq * s)**2,
                    0, 1 / freq)[0]
assert abs(leak_numeric / leak_loss - 1) < 1e-6
freq_equal = freq * leak_loss / rayleigh_loss(E0)

# ---- ideal blocking oxide in series at the same peak voltage, with an
# uncharged floating metal between oxide and film (no tunnelling)
t_ox, eps_ox = 0.7, 3.9
V0 = E0 * thickness                                         # MV/cm * nm = 0.1 V


def voltage_at_tip(E):
    return E * thickness + t_ox * (eps_i + alpha * E) * E / eps_ox


E_film = brentq(lambda E: voltage_at_tip(E) - V0, 0, E0)


def rising_charge(V):
    def charge(E):
        return eps0 * eps_i * E + branch(E, E_film, -1)
    E = brentq(lambda x: x * thickness + t_ox * charge(x) / (eps0 * eps_ox) - V,
               -1.1 * E_film, 1.1 * E_film, xtol=1e-14)
    return charge(E)


volts = np.linspace(-V0, V0, 401)
loop_area = -2 * simpson(np.array([rising_charge(V) for V in volts]), x=volts)
assert abs(loop_area / thickness / rayleigh_loss(E_film) - 1) < 1e-4
E_oxide = (eps_i + alpha * E_film) * E_film / eps_ox

# ---- printed numbers
W = rayleigh_loss(E0)
print(f"vacuum permittivity: {eps0:.5f} uC/cm2 per MV/cm")
print(f"initial permittivity: {eps_i:.1f}")
print(f"Rayleigh coefficient: {alpha:.1f} cm/MV")
print(f"film thickness: {thickness:.1f} nm")
print(f"peak field: {E0:.3f} MV/cm")
print(f"peak voltage: {0.1 * V0:.3f} V")
print(f"frequency: {freq:.0f} Hz")
print(f"amplitude permittivity, formula: {eps_i + alpha * E0:.3f}")
print(f"charge at loop tip: {eps0 * (eps_i + alpha * E0) * E0:.4f} uC/cm2")
print(f"remanent charge of minor loop: {0.5 * tip:.4f} uC/cm2")
print(f"loss per cycle, formula: {W:.5f} J/cm3")
print(f"loss per cycle and area: {W * thickness * 1e-7 * 1e9:.2f} nJ/cm2")
print(f"imaginary permittivity, formula: {eps_imag_formula:.4f}")
print(f"imaginary permittivity, simulated: {eps_imag:.4f}")
print(f"real permittivity, simulated: {eps_real:.3f}")
print(f"loss tangent: {eps_imag_formula / (eps_i + alpha * E0):.4f}")
print(f"cos 3theta charge, formula: {third_formula:.5f} uC/cm2")
print(f"cos 3theta charge, simulated: {third:.5f} uC/cm2")
print(f"wall segments simulated: {count}")
print(f"initial curve, worst error/tip: {100 * initial_error:.2f} %")
print(f"falling branch, worst error/tip: {100 * falling_error:.2f} %")
print(f"rising branch, worst error/tip: {100 * rising_error:.2f} %")
for amp, permittivity, loss, heat in rows:
    print(f"at {amp:.3f} MV/cm: permittivity simulated {permittivity:.3f}, "
          f"formula {eps_i + alpha * amp:.3f}")
    print(f"  loss J/cm3: loop {loss:.5f}, count {heat:.5f}, "
          f"formula {rayleigh_loss(amp):.5f}")
print(f"growing density, scale h1: {h1:.1f} MV/cm")
print(f"  loss ratio simulated {growth_ratio:.4f}, formula {growth_formula:.4f}")
print(f"temperature: {temperature:.0f} K, attempt rate: {attempt:.0e} Hz")
print(f"activation cube edge: {edge:.1f} nm, P_s: {P_s:.0f} uC/cm2")
print(f"thermal threshold shift: {delta:.4f} MV/cm")
print(f"  rise of eps_i: formula {2 * alpha * delta:.3f}, "
      f"simulated {extra_hot:.3f}")
print(f"  loss with shift, simulated: {loss_hot:.5f} J/cm3")
print(f"main switching: P_r {P_r:.0f} uC/cm2, E_c {E_c:.1f} MV/cm")
print(f"  spread of bias field: {bias_width:.2f} MV/cm")
for width in (0.2, 0.25):
    print(f"  threshold spread {width:.2f} MV/cm: tail loss/Rayleigh loss "
          f"{100 * tail_loss(E0, width) / W:.1f} %")
print(f"  tail equals Rayleigh loss (spread 0.20) at: {E_equal:.3f} MV/cm")
print(f"leakage current at peak field: {J0:.1e} A/cm2")
print(f"  leakage loss per cycle: {leak_loss:.2e} J/cm3")
print(f"  leakage loss/Rayleigh loss: {100 * leak_loss / W:.3f} %")
print(f"  frequency where the two are equal: {freq_equal:.2f} Hz")
print(f"series oxide: {t_ox:.1f} nm, permittivity {eps_ox:.1f}")
print(f"  peak field left in film: {E_film:.4f} MV/cm")
print(f"  peak field in oxide: {E_oxide:.3f} MV/cm")
print(f"  film loss with oxide: {rayleigh_loss(E_film):.5f} J/cm3")
print(f"  film loss with oxide/without: {rayleigh_loss(E_film) / W:.3f}")
print("finished without a failed check")
```

It prints:

```
vacuum permittivity: 0.08854 uC/cm2 per MV/cm
initial permittivity: 30.0
Rayleigh coefficient: 10.0 cm/MV
film thickness: 10.0 nm
peak field: 0.300 MV/cm
peak voltage: 0.300 V
frequency: 1000 Hz
amplitude permittivity, formula: 33.000
charge at loop tip: 0.8766 uC/cm2
remanent charge of minor loop: 0.0398 uC/cm2
loss per cycle, formula: 0.03188 J/cm3
loss per cycle and area: 31.88 nJ/cm2
imaginary permittivity, formula: 1.2732
imaginary permittivity, simulated: 1.2731
real permittivity, simulated: 33.000
loss tangent: 0.0386
cos 3theta charge, formula: -0.00676 uC/cm2
cos 3theta charge, simulated: -0.00677 uC/cm2
wall segments simulated: 200000
initial curve, worst error/tip: 0.04 %
falling branch, worst error/tip: 0.05 %
rising branch, worst error/tip: 0.05 %
at 0.150 MV/cm: permittivity simulated 31.499, formula 31.500
  loss J/cm3: loop 0.00398, count 0.00398, formula 0.00398
at 0.225 MV/cm: permittivity simulated 32.250, formula 32.250
  loss J/cm3: loop 0.01345, count 0.01345, formula 0.01345
at 0.300 MV/cm: permittivity simulated 33.000, formula 33.000
  loss J/cm3: loop 0.03187, count 0.03187, formula 0.03188
growing density, scale h1: 1.0 MV/cm
  loss ratio simulated 1.1500, formula 1.1500
temperature: 300 K, attempt rate: 1e+12 Hz
activation cube edge: 5.0 nm, P_s: 20 uC/cm2
thermal threshold shift: 0.0172 MV/cm
  rise of eps_i: formula 0.343, simulated 0.343
  loss with shift, simulated: 0.03187 J/cm3
main switching: P_r 15 uC/cm2, E_c 1.0 MV/cm
  spread of bias field: 0.10 MV/cm
  threshold spread 0.20 MV/cm: tail loss/Rayleigh loss 3.2 %
  threshold spread 0.25 MV/cm: tail loss/Rayleigh loss 39.9 %
  tail equals Rayleigh loss (spread 0.20) at: 0.583 MV/cm
leakage current at peak field: 1.0e-07 A/cm2
  leakage loss per cycle: 1.50e-05 J/cm3
  leakage loss/Rayleigh loss: 0.047 %
  frequency where the two are equal: 0.47 Hz
series oxide: 0.7 nm, permittivity 3.9
  peak field left in film: 0.1908 MV/cm
  peak field in oxide: 1.561 MV/cm
  film loss with oxide: 0.00819 J/cm3
  film loss with oxide/without: 0.257
finished without a failed check
```
